# Barrier reduction in reverse thermionic-field emission through a triangular Schottky barrier: test program

```python
"""Reverse thermionic-field emission through a triangular Schottky barrier.
Result under test:
  J = A* T^2 sqrt(4 pi u_s/kT) exp(-(phi-Delta)/kT),
  Delta = (q hbar F)^2/(24 m (kT)^2),  u_s = 3 Delta.
phi: barrier above metal Fermi level; F: field magnitude; m: normal mass;
u: depth below barrier top; A*: Richardson constant of the semiconductor.
Energies are in eV, lengths in nm, so qF is in eV/nm (1 MV/cm = 0.1 eV/nm).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, trapezoid
from scipy.optimize import minimize_scalar
from scipy.special import airy

HB2 = const.hbar**2 / const.m_e / const.e * 1e18  # hbar^2/m0, eV nm^2
KB = const.k / const.e

# Rough typical inputs for a titanium-like contact on n-type 4H-SiC
phi, field, temperature = 1.2, 0.1, 300.0
mass, mass_y, mass_z, valleys = 0.33, 0.58, 0.31, 3
permittivity, doping_cm3, band_gap = 10.0, 1e16, 3.2
metal_depth = 5.0       # free-electron metal band bottom below Fermi level
breakdown = 0.25        # rough breakdown field, eV/nm
kT = KB * temperature

nodes, weights = np.polynomial.legendre.leggauss(80)
theta = 0.5 * np.pi * nodes
theta_weights = 0.5 * np.pi * weights


def reduction(F, thermal, m=mass):
    return HB2 * F**2 / (24 * m * thermal**2)


def saddle_factor(F, thermal, m=mass):
    """Saddle-point value of J/(A* T^2)."""
    delta = reduction(F, thermal, m)
    return np.sqrt(12*np.pi*delta/thermal) * np.exp((delta-phi)/thermal)


def action(depth, F, image=0.0, curve=0.0, gap=np.inf, m=mass):
    """Twice the integrated decay constant, from the barrier itself.
    Use either an image term or a doping-curvature term, not both."""
    assert image == 0 or curve == 0
    u = np.atleast_1d(depth)[:, None]
    if image:
        root = np.sqrt(np.maximum(u**2 - 4*F*image, 0))
        near, far = 2*image/(u+root), (u+root)/(2*F)
    else:
        near = np.zeros_like(u)
        far = 2*u/(F+np.sqrt(F**2-4*curve*u))
    half = (far-near)/2
    x = (near+far)/2 + half*np.sin(theta)
    above = np.maximum(u - F*x + curve*x**2 - image/x, 0)
    kappa = np.sqrt(2*m*above*(1-above/gap)/HB2)
    return 2*np.sum(theta_weights*kappa*half*np.cos(theta), axis=1)


energy = np.linspace(-1.0, phi+1.0, 8001)


def supply(thermal):
    return np.logaddexp(0, -energy/thermal)


def current_factor(F, thermal, **options):
    """Numerical J/(A* T^2) with Fermi-Dirac supply and WKB transmission."""
    depth = phi-energy
    top = 2*np.sqrt(options.get("image", 0.0)*F)
    inside = depth > top
    transmission = np.ones_like(energy)
    transmission[inside] = np.exp(-action(depth[inside], F, **options))
    return trapezoid(transmission*supply(thermal), energy)/thermal


def airy_factor(F, thermal):
    """J/(A* T^2) from one-dimensional wave matching to a free-electron metal.
    The metal's transverse kinetic energy is left out, though it is not small
    for the 4H-SiC valleys, which lie away from the zone centre."""
    scale = (HB2*F**2/(2*mass))**(1/3)
    ai, aip, bi, bip = airy((phi-energy)/scale)
    inverse_length = F/scale
    k_metal = np.sqrt(2*(metal_depth+energy)/HB2)
    wave = bi+1j*ai
    slope = -inverse_length*(bip+1j*aip)
    incident = 0.5*(wave+slope/(1j*mass*k_metal))
    transmission = inverse_length/(np.pi*mass*k_metal*abs(incident)**2)
    return trapezoid(transmission*supply(thermal), energy)/thermal


def matching_factor(F, thermal):
    """Semiclassical interface factor evaluated at the saddle."""
    depth = 3*reduction(F, thermal)
    ratio = np.sqrt(depth/(mass*(metal_depth+phi-depth)))
    return 4*ratio/(1+ratio**2)


delta = reduction(field, kT)
u_s = 3*delta
lam = u_s/kT
width = np.sqrt(2*kT*u_s)

# Triangular action against direct integration of the decay constant
for depth in (0.2, u_s, 1.0):
    formula = 4*np.sqrt(2*mass/HB2)*depth**1.5/(3*field)
    assert abs(action(depth, field)[0]/formula-1) < 1e-8


# Saddle position, height and curvature from the numerical action
def exponent(depth):
    return depth/kT-action(depth, field)[0]


found = minimize_scalar(lambda z: -exponent(z), bounds=(0.05, 1.1),
                        method="bounded", options={"xatol": 1e-9})
assert abs(found.x/u_s-1) < 1e-4
assert abs(exponent(found.x)*kT/delta-1) < 1e-6
step = 0.002
curvature = (exponent(u_s+step)-2*exponent(u_s)+exponent(u_s-step))/step**2
assert abs(-curvature*width**2-1) < 1e-3

# First correction to the saddle integral
for parameter in (80.0, 160.0):
    integral = quad(lambda x: np.exp(x-2*x**1.5/(3*np.sqrt(parameter))
                                   - parameter/3), 0, 4*parameter,
                    points=[parameter], epsabs=1e-11, epsrel=1e-11,
                    limit=300)[0]
    deficit = 1-integral/np.sqrt(4*np.pi*parameter)
    assert abs(12*parameter*deficit-1) < 0.05

# Transverse Fermi integral
for normal in (-0.1, 0.0, 0.2):
    numeric = quad(lambda z: 1/(1+np.exp(z+normal/kT)), 0, 60)[0]
    assert abs(numeric/np.logaddexp(0, -normal/kT)-1) < 1e-7

# Richardson current from the definition: velocity times occupied states
thermal_joule = const.k*temperature
richardson = (const.e*valleys*np.sqrt(mass_y*mass_z)*const.m_e*const.k**2
              / (2*np.pi**2*const.hbar**3))
k_scale = np.sqrt(2*const.m_e*thermal_joule)/const.hbar
transverse = [quad(lambda z, mt=mt: np.exp(-z*z/mt), -10, 10)[0]
              for mt in (mass_y, mass_z)]
normal_flux = quad(lambda z: z/mass*np.exp(-z*z/mass), 0, 10)[0]
direct = (2*valleys*const.e/(2*np.pi)**3*k_scale**3
          * const.hbar*k_scale/const.m_e
          * transverse[0]*transverse[1]*normal_flux)
assert abs(direct/(richardson*temperature**2)-1) < 1e-7

# Current, field law, and thermal slope against numerical integration
full = current_factor(field, kT)
simple = saddle_factor(field, kT)
assert abs(full/simple-1) < 0.01
low, high = 0.9*field, 1.1*field
field_slope = kT*np.log(current_factor(high, kT)*low
                       / (current_factor(low, kT)*high))/(high**2-low**2)
assert abs(field_slope/(delta/field**2)-1) < 0.01
beta = 1/kT
slope_energy = -np.log(current_factor(field, 1/(1.01*beta))
                       / current_factor(field, 1/(0.99*beta)))/(0.02*beta)
slope_formula = phi-3*delta-1.5*kT
assert abs(slope_energy-slope_formula) < 0.1*kT

# Exact triangular waves test the WKB exponent and the interface factor
exact = airy_factor(field, kT)
match = matching_factor(field, kT)
assert abs(exact/(match*simple)-1) < 0.10
airy_log = np.log(airy_factor(high, kT)*low*matching_factor(low, kT)
                  / (airy_factor(low, kT)*high*matching_factor(high, kT)))
airy_slope = kT*airy_log/(high**2-low**2)
assert abs(airy_slope/(delta/field**2)-1) < 0.03

# Size neglected effects
epsilon = permittivity*const.epsilon_0
image = const.e/(16*np.pi*epsilon)*1e9
curve = const.e*doping_cm3*1e6/(2*epsilon)*1e-18
lowering = 2*np.sqrt(image*field)
image_ratio = current_factor(field, kT, image=image)/full
doping_ratio = current_factor(field, kT, curve=curve)/full
gap_ratio = current_factor(field, kT, gap=band_gap)/full
mass_ratio = current_factor(field, kT, m=0.9*mass)/full
assert 1 < image_ratio < 0.1*np.exp(lowering/kT)
# Direct spatial quadrature checks the image-force action at the saddle
root = np.sqrt(u_s**2-4*field*image)
x1, x2 = (u_s-root)/(2*field), (u_s+root)/(2*field)
image_action = 2*quad(lambda x: np.sqrt(max(0, 2*mass/HB2
                      * (u_s-field*x-image/x))), x1, x2, limit=200)[0]
assert abs(image_action/action(u_s, field, image=image)[0]-1) < 1e-5
boltzmann = np.ones_like(energy)
below = energy < phi
boltzmann[below] = np.exp(-action(phi-energy[below], field))
boltzmann = trapezoid(boltzmann*np.exp(-energy/kT), energy)/kT
fermi_ratio = full/boltzmann

hot = KB*450
hot_delta = reduction(field, hot)
hot_ratio = saddle_factor(field, hot)/current_factor(field, hot)
assert abs(hot_ratio-1) < 0.05
assert saddle_factor(0.2, kT)/current_factor(0.2, kT) > 3
field_limit = kT*np.sqrt(8*mass*phi/HB2)
depletion = field/(2*curve)
voltage = field*depletion/2
prefactor = richardson*temperature**2*1e-4

print(f"Barrier: {phi:.2f} eV; field: {field*10:.2f} MV/cm")
print(f"Temperature: {temperature:.0f} K; kT: {kT:.5f} eV")
print(f"Masses normal, y, z: {mass:.2f}, {mass_y:.2f}, {mass_z:.2f} m0")
print(f"Valleys: {valleys}; relative permittivity: {permittivity:.1f}")
print(f"Doping: {doping_cm3:.1e} cm^-3; gap: {band_gap:.1f} eV")
print(f"hbar^2/m0: {HB2:.6f} eV nm^2")
print(f"Saddle depth u_s: {u_s:.4f} eV; u_s/kT: {lam:.3f}")
print(f"Saddle energy above Fermi level: {phi-u_s:.4f} eV")
print(f"Gaussian width: {width:.4f} eV")
print(f"Exit distance: {u_s/field:.3f} nm")
print(f"WKB action at saddle: {action(u_s, field)[0]:.4f}")
print(f"WKB transmission at saddle: {np.exp(-action(u_s, field)[0]):.4e}")
print(f"Barrier reduction Delta: {delta:.4f} eV = {delta*1000:.1f} meV")
print(f"Effective exponent barrier: {phi-delta:.4f} eV")
print(f"Saddle prefactor: {np.sqrt(4*np.pi*lam):.3f}")
print(f"Exponential enhancement: {np.exp(delta/kT):.2f}")
print(f"Total enhancement: {simple*np.exp(phi/kT):.1f}")
print(f"Richardson constant: {richardson*1e-4:.2f} A/cm^2/K^2")
print(f"Thermionic current: {prefactor*np.exp(-phi/kT):.4e} A/cm^2")
print(f"Saddle current: {prefactor*simple:.4e} A/cm^2")
print(f"Integrated current: {prefactor*full:.4e} A/cm^2")
print(f"Integrated/saddle current: {full/simple:.5f}")
print(f"First-correction prediction: {1-1/(12*lam):.5f}")
print(f"Arrhenius energy, numerical: {slope_energy:.4f} eV")
print(f"Arrhenius energy, formula: {slope_formula:.4f} eV")
print(f"Field for saddle at Fermi level: {field_limit*10:.3f} MV/cm")
print("Field scan at 300 K: F MV/cm, u_s/kT, E_s eV, Delta eV, J ratio")
print("J ratio = saddle current/integrated current")
for F in (0.03, 0.05, 0.10, 0.15, 0.20):
    d = reduction(F, kT)
    ratio = saddle_factor(F, kT)/current_factor(F, kT)
    print(f"  {F*10:.1f}, {3*d/kT:.2f}, {phi-3*d:.3f}, {d:.4f}, {ratio:.4f}")
print(f"450 K Delta: {hot_delta:.4f} eV; u_s/kT: {3*hot_delta/hot:.2f}")
print(f"450 K saddle/integrated current: {hot_ratio:.4f}")
print(f"450 K saddle current: "
      f"{richardson*450**2*1e-4*saddle_factor(field, hot):.4e} A/cm^2")
print(f"Image-force peak lowering: {lowering:.4f} eV")
print(f"Image-force current factor: {image_ratio:.3f}")
print(f"Full-lowering factor exp(lowering/kT): {np.exp(lowering/kT):.1f}")
print(f"Fermi/Boltzmann current ratio: {fermi_ratio:.8f}")
print(f"Doping-curvature current factor: {doping_ratio:.5f}")
print(f"Two-band dispersion current factor: {gap_ratio:.3f}")
print(f"Current factor for 10% lighter normal mass: {mass_ratio:.3f}")
print(f"Delta if normal mass were {mass_y:.2f} m0: "
      f"{reduction(field, kT, mass_y):.4f} eV")
print(f"Metal band depth for wave matching: {metal_depth:.1f} eV")
print(f"Wave-matched/WKB current: {exact/full:.3f}")
print(f"Semiclassical matching factor: {match:.3f}")
print(f"Depletion width: {depletion/1000:.3f} um")
print(f"Depletion potential drop: {voltage:.1f} V")
print(f"Field/rough breakdown field: {field/breakdown:.2f}")
print("all assertions hold")
```

It prints:

```
Barrier: 1.20 eV; field: 1.00 MV/cm
Temperature: 300 K; kT: 0.02585 eV
Masses normal, y, z: 0.33, 0.58, 0.31 m0
Valleys: 3; relative permittivity: 10.0
Doping: 1.0e+16 cm^-3; gap: 3.2 eV
hbar^2/m0: 0.076200 eV nm^2
Saddle depth u_s: 0.4319 eV; u_s/kT: 16.706
Saddle energy above Fermi level: 0.7681 eV
Gaussian width: 0.1494 eV
Exit distance: 4.319 nm
WKB action at saddle: 11.1372
WKB transmission at saddle: 1.4561e-05
Barrier reduction Delta: 0.1440 eV = 144.0 meV
Effective exponent barrier: 1.0560 eV
Saddle prefactor: 14.489
Exponential enhancement: 262.06
Total enhancement: 3797.1
Richardson constant: 152.87 A/cm^2/K^2
Thermionic current: 9.5379e-14 A/cm^2
Saddle current: 3.6216e-10 A/cm^2
Integrated current: 3.6013e-10 A/cm^2
Integrated/saddle current: 0.99440
First-correction prediction: 0.99501
Arrhenius energy, numerical: 0.7288 eV
Arrhenius energy, formula: 0.7293 eV
Field for saddle at Fermi level: 1.667 MV/cm
Field scan at 300 K: F MV/cm, u_s/kT, E_s eV, Delta eV, J ratio
J ratio = saddle current/integrated current
  0.3, 1.50, 1.161, 0.0130, 0.9999
  0.5, 4.18, 1.092, 0.0360, 1.0197
  1.0, 16.71, 0.768, 0.1440, 1.0056
  1.5, 37.59, 0.228, 0.3239, 1.1758
  2.0, 66.82, -0.528, 0.5758, 23.7295
450 K Delta: 0.0640 eV; u_s/kT: 4.95
450 K saddle/integrated current: 1.0184
450 K saddle current: 4.6218e-05 A/cm^2
Image-force peak lowering: 0.1200 eV
Image-force current factor: 3.524
Full-lowering factor exp(lowering/kT): 103.7
Fermi/Boltzmann current ratio: 0.99999704
Doping-curvature current factor: 0.99547
Two-band dispersion current factor: 2.168
Current factor for 10% lighter normal mass: 1.958
Delta if normal mass were 0.58 m0: 0.0819 eV
Metal band depth for wave matching: 5.0 eV
Wave-matched/WKB current: 1.499
Semiclassical matching factor: 1.553
Depletion width: 5.526 um
Depletion potential drop: 276.3 V
Field/rough breakdown field: 0.40
all assertions hold
```
